# Equivalence of ballistic Green function and quantum transmitting boundary calculations: a numerical check

```python
"""
Result under test:  G Gamma_L G^dagger = sum_n psi_n psi_n^dagger / J_n
G       : retarded Green function of a device joined to two periodic leads
Gamma_L : i(Sigma_L - Sigma_L^dagger), Sigma_L the left-lead self-energy
psi_n   : scattering state in the device for incoming propagating mode n
J_n     : hbar times the incident flux per slice of that mode (an energy)
Each lead is counted outward from the device: on-slice block h, coupling
c = H[p, p+1], modes psi_p = u mu^p.
Green-function side: self-energies by decimation, no lead modes used.
Scattering side: direct wave matching, no Green function or self-energy used.
Worked example: GaAs-like quantum wire, energies in meV, lengths in nm.
"""
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import splu
from scipy import constants as const


def dag(matrix):
    return matrix.conj().T


def relative_error(first, second):
    return np.linalg.norm(first - second) / np.linalg.norm(second)


def self_energy(E, h, c, eta):
    """Retarded lead self-energy from repeated elimination of every other slice."""
    z = (E + 1j * eta) * np.eye(len(h))
    surface, bulk = h.astype(complex), h.astype(complex)
    alpha, beta = c.astype(complex), dag(c).astype(complex)
    for _ in range(80):
        g = np.linalg.inv(z - bulk)
        agb, bga = alpha @ g @ beta, beta @ g @ alpha
        surface, bulk = surface + agb, bulk + agb + bga
        alpha, beta = alpha @ g @ alpha, beta @ g @ beta
        if np.linalg.norm(alpha) + np.linalg.norm(beta) < 1e-13:
            break
    else:
        raise RuntimeError("decimation did not converge")
    return c @ np.linalg.inv(z - surface) @ dag(c)


def lead_modes(E, h, c):
    """Outgoing (with decaying) and incoming modes; unit-norm propagating u."""
    M = len(h)
    c_inv = np.linalg.inv(c)
    companion = np.block([[np.zeros((M, M)), np.eye(M)],
                          [-c_inv @ dag(c), c_inv @ (E * np.eye(M) - h)]])
    mu, vectors = np.linalg.eig(companion)
    U = vectors[:M] / np.linalg.norm(vectors[:M], axis=0)
    propagating = np.abs(np.abs(mu) - 1) < 1e-6
    outgoing = [(mu[i], U[:, i], 0.0) for i in range(2 * M)
                if not propagating[i] and abs(mu[i]) < 1]
    incoming = []
    left_over = list(np.flatnonzero(propagating))
    while left_over:
        group = [i for i in left_over if abs(mu[i] - mu[left_over[0]]) < 1e-6]
        left_over = [i for i in left_over if i not in group]
        m = np.mean(mu[group])
        V = np.linalg.qr(U[:, group])[0]
        hop = m * dag(V) @ c @ V
        flux, rotation = np.linalg.eigh(-1j * (hop - dag(hop)))
        V = V @ rotation
        for j, inward in enumerate(flux):
            if inward > 0:
                incoming.append((m, V[:, j], inward))
            else:
                outgoing.append((m, V[:, j], -inward))
    incoming.sort(key=lambda mode: np.angle(mode[0]))

    def pack(modes):
        if not modes:
            return np.zeros(0, complex), np.zeros((M, 0), complex), np.zeros(0)
        return (np.array([q[0] for q in modes]),
                np.array([q[1] for q in modes]).T,
                np.array([q[2] for q in modes]))
    return pack(outgoing), pack(incoming)


def wave_matching(E, H, left, right, inject="left"):
    """Scattering states, reflected and transmitted mode amplitudes."""
    (hL, cL), (hR, cR) = left, right
    n, M = H.shape[0], len(hL)
    outL, inL = lead_modes(E, hL, cL)
    outR, inR = lead_modes(E, hR, cR)
    assert outL[1].shape == (M, M) and outR[1].shape == (M, M)
    first = sp.eye(n, M, k=0, format="csc")
    last = sp.eye(n, M, k=-(n - M), format="csc")
    K = sp.bmat([
        [E * sp.eye(n) - H, -first @ sp.csc_matrix(cL @ (outL[1] * outL[0])),
         -last @ sp.csc_matrix(cR @ (outR[1] * outR[0]))],
        [first.T, -sp.csc_matrix(outL[1]), None],
        [last.T, None, -sp.csc_matrix(outR[1])]], format="csc")
    mu, U, J = inL if inject == "left" else inR
    rhs = np.zeros((n + 2 * M, len(mu)), complex)
    if inject == "left":
        rhs[:M] = cL @ (U * mu)
        rhs[n:n + M] = U
    else:
        rhs[n - M:n] = cR @ (U * mu)
        rhs[n + M:] = U
    solution = splu(K.astype(complex)).solve(rhs)
    return (solution[:n], solution[n:n + M], solution[n + M:],
            J, outL[2], outR[2])


def green_function(E, H, sigma_L, sigma_R):
    M = len(sigma_L)
    A = E * np.eye(H.shape[0]) - H.toarray().astype(complex)
    A[:M, :M] -= sigma_L
    A[-M:, -M:] -= sigma_R
    return np.linalg.inv(A)


def compare(E, H, left, right, eta, tol=1e-5):
    """Test each link of the proof and the final identity; return the numbers."""
    H = sp.csc_matrix(H)
    M = len(left[0])
    sigma_L, sigma_R = self_energy(E, *left, eta), self_energy(E, *right, eta)
    gamma_L = 1j * (sigma_L - dag(sigma_L))
    gamma_R = 1j * (sigma_R - dag(sigma_R))
    c = left[1]
    (mu_out, U_out, J_out), (mu_in, U_in, J_in) = lead_modes(E, *left)
    assert np.sum(J_out > 0) == len(J_in)
    assert relative_error(sigma_L @ U_out, c @ (U_out * mu_out)) < tol
    lemma = relative_error(dag(sigma_L) @ U_in, c @ (U_in * mu_in))
    assert lemma < tol
    gram = relative_error(dag(U_in) @ gamma_L @ U_in, np.diag(J_in))
    assert gram < tol
    eigenvalues = np.linalg.eigvalsh(gamma_L)
    rank = int(np.sum(eigenvalues > 1e-4 * eigenvalues.max()))
    assert rank == len(J_in) and eigenvalues.min() > -tol * eigenvalues.max()
    source = c @ (U_in * mu_in) - sigma_L @ U_in
    assert relative_error((source / J_in) @ dag(source), gamma_L) < tol

    G = green_function(E, H, sigma_L, sigma_R)
    A_L = G[:, :M] @ gamma_L @ dag(G[:, :M])
    psi, r, t, J, JL, JR = wave_matching(E, H, left, right)
    outer_sum = (psi / J) @ dag(psi)
    identity = relative_error(outer_sum, A_L)
    assert identity < tol
    corner = G[-M:, :M]
    T_green = np.trace(gamma_R @ corner @ gamma_L @ dag(corner)).real
    T_table = np.abs(t) ** 2 * JR[:, None] / J
    assert abs(T_green - T_table.sum()) < tol * max(1, T_green)
    psi_R, _, _, J_R, _, _ = wave_matching(E, H, left, right, "right")
    both = outer_sum + (psi_R / J_R) @ dag(psi_R)
    total = relative_error(both, 1j * (G - dag(G)))
    R_sum = (np.abs(r) ** 2 * JL[:, None] / J).sum()
    return dict(identity=identity, lemma=lemma, gram=gram, rank=rank,
                A_L=A_L, psi=psi, J=J, T_green=T_green, T_table=T_table,
                JR=JR, R=R_sum, total=total, U_in=U_in, mu_in=mu_in)


# ---- random leads with non-orthogonal and evanescent modes ----
def random_block(rng, M, scale):
    return scale * (rng.normal(size=(M, M)) + 1j * rng.normal(size=(M, M)))


def find_random_case():
    M = 4
    for seed in range(60):
        rng = np.random.default_rng(seed)
        leads = []
        for _ in range(2):
            b = random_block(rng, M, 0.5)
            leads.append((b + dag(b), random_block(rng, M, 0.4)))
        for E in np.linspace(-1.5, 1.5, 31):
            good = True
            for number, lead in enumerate(leads):
                out, inc = lead_modes(E, *lead)
                decaying = np.abs(out[0][out[2] == 0])
                good = (good and 2 - number <= len(inc[2]) < M
                        and inc[2].min() > 0.2 and decaying.max() < 0.9)
                if not good:
                    break
            if good:
                return E, leads[0], leads[1], rng
    raise RuntimeError("no suitable random lead found")


E_rand, left_rand, right_rand, rng = find_random_case()
b = random_block(rng, 20, 0.25)
H_rand = b + dag(b)
rand = compare(E_rand, H_rand, left_rand, right_rand, 1e-8)
assert rand["total"] < 1e-5
assert abs(rand["R"] + rand["T_green"] - rand["rank"]) < 1e-5

# flux of a unit-norm mode against the slope of its band
h, c = left_rand
for mu, flux in zip(rand["mu_in"], rand["J"]):
    step, energies = 1e-4, []
    for angle in (np.angle(mu) - step, np.angle(mu) + step):
        hop = c * np.exp(1j * angle)
        bands = np.linalg.eigvalsh(h + hop + dag(hop))
        energies.append(bands[np.argmin(abs(bands - E_rand))])
    slope = (energies[1] - energies[0]) / (2 * step)
    assert abs(slope + flux) < 1e-4 * max(1, flux)

# absorption in the device: one-lead identity stays, two-lead sum must fail
absorbing = compare(E_rand, H_rand - 0.2j * np.diag(rng.random(20)),
                    left_rand, right_rand, 1e-8)
assert absorbing["total"] > 1e-2

# equal mu with opposite velocities: flux must be diagonalised in the group
angle, E_deg = 1.0, 0.3
Q = np.array([[np.cos(0.6), -np.sin(0.6)], [np.sin(0.6), np.cos(0.6)]])
h_deg = Q @ np.diag([E_deg + 2 * np.cos(angle), E_deg - 2 * np.cos(angle)]) @ Q.T
c_deg = Q @ np.diag([-1.0, 1.0]) @ Q.T
b = random_block(rng, 8, 0.3)
degenerate = compare(E_deg, b + dag(b), (h_deg, c_deg), (h_deg, c_deg), 1e-8)

# ---- worked example: GaAs-like wire, rough typical material values ----
mass_ratio, width, length = 0.067, 60.0, 100.0
energy, field = 10.0, 1.0
height, spread, x_imp, y_imp = 15.0, 8.0, 50.0, 10.0
meV = 1e-3 * const.e


def wire(a, W=width, mass=mass_ratio, V0=height):
    M = round(W / a) - 1
    y = a * np.arange(1, M + 1) - W / 2
    x = a * np.arange(round(length / a) + 1)
    t0 = const.hbar**2 / (2 * mass * const.m_e * (a * 1e-9)**2) / meV
    h = 4 * t0 * np.eye(M) - t0 * (np.eye(M, k=1) + np.eye(M, k=-1))
    phase = const.e * field / const.hbar * 1e-18 * a * y
    forward = np.diag(-t0 * np.exp(-1j * phase))
    V = V0 * np.exp(-((x[:, None] - x_imp)**2 + (y - y_imp)**2) / (2 * spread**2))
    N = len(x)
    hop = sp.kron(sp.eye(N, k=1), forward)
    H = sp.kron(sp.eye(N), h) + sp.diags(V.ravel()) + hop + hop.conj().T
    return sp.csc_matrix(H), (h, dag(forward)), (h, forward), t0


def transmission(E, system):
    _, r, t, J, JL, JR = wave_matching(E, *system[:3])
    T = (np.abs(t)**2 * JR[:, None] / J).sum()
    R = (np.abs(r)**2 * JL[:, None] / J).sum()
    assert abs(T + R - len(J)) < 1e-7
    return T


a = 2.5
main = wire(a)
ex = compare(energy, *main[:3], 1e-6)
assert ex["total"] < 1e-5
h, c = main[1]
edges = np.linalg.eigvalsh(h + c + dag(c))[:3]
n_modes = len(ex["J"])
assert n_modes == 2
overlap = abs(np.vdot(ex["U_in"][:, 0], ex["U_in"][:, 1]))
velocity = ex["J"] * meV * a * 1e-9 / const.hbar


def site_index(x, y, spacing):
    return (round(x / spacing) * (round(width / spacing) - 1)
            + round((y + width / 2) / spacing) - 1)


x_site, y_site = 40.0, -10.0
site = site_index(x_site, y_site, a)
weights = np.abs(ex["psi"][site])**2
parts = weights / ex["J"]
A_site = ex["A_L"][site, site].real
assert abs(parts.sum() - A_site) < 1e-5 * A_site

T_mesh = [transmission(energy, wire(s)) for s in (5.0, 2.5, 1.25)]
assert abs(T_mesh[2] - T_mesh[1]) < abs(T_mesh[1] - T_mesh[0]) + 1e-3

# density from an energy window: Green function over E, states over k
coarse, a_c = wire(5.0), 5.0
H_c, left_c, right_c = coarse[:3]
site_c = site_index(x_site, y_site, a_c)
E_low, E_high = 9.0, 11.0
nodes, node_weights = np.polynomial.legendre.leggauss(12)
M_c = len(left_c[0])
density_green = 0.0
for node, w in zip(nodes, node_weights):
    E = (E_low + E_high) / 2 + node * (E_high - E_low) / 2
    sL, sR = self_energy(E, *left_c, 1e-6), self_energy(E, *right_c, 1e-6)
    row = green_function(E, H_c, sL, sR)[site_c, :M_c]
    spectral = (row @ (1j * (sL - dag(sL))) @ row.conj()).real
    density_green += w * (E_high - E_low) / 2 * spectral / (2 * np.pi)
density_states = 0.0
angles_low = np.angle(lead_modes(E_low, *left_c)[1][0])
angles_high = np.angle(lead_modes(E_high, *left_c)[1][0])
for band in range(2):
    middle = (angles_low[band] + angles_high[band]) / 2
    half = (angles_high[band] - angles_low[band]) / 2
    for node, w in zip(nodes, node_weights):
        hop = left_c[1] * np.exp(1j * (middle + half * node))
        E = np.linalg.eigvalsh(left_c[0] + hop + dag(hop))[band]
        psi = wave_matching(E, H_c, left_c, right_c)[0]
        density_states += w * abs(half) * abs(psi[site_c, band])**2 / (2 * np.pi)
assert abs(density_green - density_states) < 1e-4 * density_states

# ---- size of neglected effects ----
temperature = 4.2
kT = const.k * temperature / meV
offsets = np.linspace(-8, 8, 33)
thermal = 1 / np.cosh(offsets / 2)**2
T_thermal = np.dot(thermal, [transmission(energy + q * kT, main)
                             for q in offsets]) / thermal.sum()
g_factor, nonparabolicity, vertical_energy = 0.44, 0.64, 40.0
mobility = 1e6
zeeman = g_factor * const.physical_constants["Bohr magneton"][0] * field / meV
T_spin = [transmission(energy + s * zeeman / 2, main) for s in (-1, 1)]
mass_rise = 2 * nonparabolicity * (energy + vertical_energy) * 1e-3
T_mass = transmission(energy, wire(a, mass=mass_ratio * (1 + mass_rise)))
T_width = transmission(energy, wire(a, W=65.0))
T_height = transmission(energy, wire(a, V0=1.1 * height))
k_free = np.sqrt(2 * mass_ratio * const.m_e * energy * meV) / const.hbar
free_path = const.hbar * k_free * mobility * 1e-4 / const.e * 1e6
conductance = 2 * const.e**2 / const.h * ex["T_green"] * 1e6

print(f"random lead: slice size {len(left_rand[0])}, incoming modes {rand['rank']}")
print(f"random lead: identity relative error {rand['identity']:.1e}")
print(f"absorbing device: identity error {absorbing['identity']:.1e}")
print(f"absorbing device: two-lead sum error {absorbing['total']:.3f}")
print(f"equal-mu lead: identity error {degenerate['identity']:.1e}")
print(f"mass {mass_ratio} m_e, width {width} nm, length {length} nm")
print(f"energy {energy} meV, field {field} T, mesh {a} nm")
print(f"impurity {height} meV, spread {spread} nm, at ({x_imp}, {y_imp}) nm")
print(f"hopping energy {main[3]:.3f} meV")
print("subband edges (meV):", " ".join(f"{q:.3f}" for q in edges))
print(f"slice size {len(h)}, device sites {main[0].shape[0]}")
print(f"incoming modes = rank of Gamma_L: {ex['rank']}")
print(f"overlap |u1^dagger u2| of incident modes: {overlap:.4f}")
print(f"lemma error {ex['lemma']:.1e}, flux Gram error {ex['gram']:.1e}")
for j in range(n_modes):
    print(f"mode {j+1}: J {ex['J'][j]:.4f} meV, velocity {velocity[j]/1e5:.4f} 1e5 m/s")
print(f"chosen site: ({x_site}, {y_site}) nm")
for j in range(n_modes):
    print(f"mode {j+1}: |psi|^2 {weights[j]:.6f}, |psi|^2/J {parts[j]:.6f} 1/meV")
print(f"sum of mode terms at site {parts.sum():.6f} 1/meV")
print(f"G Gamma_L G^dagger at site {A_site:.6f} 1/meV")
print(f"whole-matrix identity relative error {ex['identity']:.1e}")
print(f"two-lead sum against i(G-G^dagger): error {ex['total']:.1e}")
open_out = [i for i in range(len(ex["JR"])) if ex["JR"][i] > 0]
open_out.sort(key=lambda i: -ex["JR"][i])
for j in range(n_modes):
    values = " ".join(f"{ex['T_table'][i, j]:.5f}" for i in open_out)
    print(f"from mode {j+1} to right modes (fast, slow): {values}")
print(f"transmission: Green {ex['T_green']:.6f}, states {ex['T_table'].sum():.6f}")
print(f"reflection summed over modes {ex['R']:.6f}")
print(f"conductance with spin {conductance:.3f} microsiemens")
print("transmission at mesh 5, 2.5, 1.25 nm:", " ".join(f"{q:.5f}" for q in T_mesh))
print(f"shift from 2.5 to 1.25 nm mesh {T_mesh[2]-T_mesh[1]:+.5f}")
print(f"density window {E_low} to {E_high} meV, mesh {a_c} nm, one spin, left lead")
print(f"density by E integral {density_green/a_c**2:.6e} 1/nm2")
print(f"density by k integral {density_states/a_c**2:.6e} 1/nm2")
print(f"thermal energy at {temperature} K {kT:.4f} meV, transmission {T_thermal:.5f}")
print(f"spin splitting {zeeman:.4f} meV (|g| {g_factor})")
print(f"transmission of the two spins {T_spin[0]:.5f} {T_spin[1]:.5f}")
print(f"non-parabolicity {nonparabolicity} 1/eV, vertical energy {vertical_energy} meV")
print(f"mass rise {100*mass_rise:.2f} percent, transmission {T_mass:.5f}")
print(f"width 65 nm: transmission {T_width:.5f}")
print(f"impurity 10 percent higher: transmission {T_height:.5f}")
print(f"mobility {mobility:.0e} cm2/Vs, mean free path {free_path:.2f} um")
print(f"device length / mean free path {length*1e-3/free_path:.4f}")
print("all tests passed")
```

Output:

```
random lead: slice size 4, incoming modes 3
random lead: identity relative error 2.0e-08
absorbing device: identity error 1.6e-08
absorbing device: two-lead sum error 0.589
equal-mu lead: identity error 6.8e-09
mass 0.067 m_e, width 60.0 nm, length 100.0 nm
energy 10.0 meV, field 1.0 T, mesh 2.5 nm
impurity 15.0 meV, spread 8.0 nm, at (50.0, 10.0) nm
hopping energy 90.985 meV
subband edges (meV): 1.709 6.532 14.219
slice size 23, device sites 943
incoming modes = rank of Gamma_L: 2
overlap |u1^dagger u2| of incident modes: 0.1427
lemma error 2.5e-08, flux Gram error 1.9e-08
mode 1: J 51.8176 meV, velocity 1.9681 1e5 m/s
mode 2: J 35.6220 meV, velocity 1.3530 1e5 m/s
chosen site: (40.0, -10.0) nm
mode 1: |psi|^2 0.035920, |psi|^2/J 0.000693 1/meV
mode 2: |psi|^2 0.090593, |psi|^2/J 0.002543 1/meV
sum of mode terms at site 0.003236 1/meV
G Gamma_L G^dagger at site 0.003236 1/meV
whole-matrix identity relative error 9.0e-08
two-lead sum against i(G-G^dagger): error 6.8e-08
from mode 1 to right modes (fast, slow): 0.16099 0.29969
from mode 2 to right modes (fast, slow): 0.29969 0.36144
transmission: Green 1.121811, states 1.121811
reflection summed over modes 0.878189
conductance with spin 86.919 microsiemens
transmission at mesh 5, 2.5, 1.25 nm: 1.13162 1.12181 1.11951
shift from 2.5 to 1.25 nm mesh -0.00231
density window 9.0 to 11.0 meV, mesh 5.0 nm, one spin, left lead
density by E integral 1.679992e-04 1/nm2
density by k integral 1.679992e-04 1/nm2
thermal energy at 4.2 K 0.3619 meV, transmission 1.12789
spin splitting 0.0255 meV (|g| 0.44)
transmission of the two spins 1.12084 1.12278
non-parabolicity 0.64 1/eV, vertical energy 40.0 meV
mass rise 6.40 percent, transmission 1.13933
width 65 nm: transmission 1.25109
impurity 10 percent higher: transmission 1.08158
mobility 1e+06 cm2/Vs, mean free path 8.73 um
device length / mean free path 0.0115
all tests passed
```
